# Equal sharing of Joule heat between the electrodes of a ballistic contact: test program

```python
"""
Result under test: a ballistic contact whose total transmission does not
depend on energy, between electrodes L and R at equal temperature, delivers
the heat I*V/2 to each electrode.

Symbols: electrons flow from L to R; mu_L - mu_R = e*V; u is the energy
measured from the midpoint of mu_L and mu_R, in eV; kT is in eV;
G0 = 2e^2/h. With energies in eV, G0 times an integral in eV^2 is in watts.
Heat received by an electrode means T*dS = dU - mu*dN.
"""
import numpy as np
from scipy import constants as const
from scipy.special import expit, entr, jn_zeros

e, h, hbar, m_e = const.e, const.h, const.hbar, const.m_e
K_EV = const.k / e
G0 = 2 * e**2 / h


def fermi(energy, mu, temperature):
    return expit(-(energy - mu) / (K_EV * temperature))


def contact(transmission, V, T_L, T_R):
    """Heat to L, heat to R (W) and current (A), by quadrature."""
    half_width = V / 2 + 45 * K_EV * max(T_L, T_R)
    u = np.linspace(-half_width, half_width, 40001)
    du = u[1] - u[0]
    flow = transmission(u) * (fermi(u, V/2, T_L) - fermi(u, -V/2, T_R))
    heat_L = G0 * np.sum(flow * (V/2 - u)) * du
    heat_R = G0 * np.sum(flow * (u + V/2)) * du
    return heat_L, heat_R, G0 * np.sum(flow) * du


# Example inputs: rough typical values for a nanometre metal contact
V, T = 0.050, 300.0
E_F = 5.5                 # eV
radius = 1.0e-9           # m
neck_length = 2.0e-9      # m
mean_free_path = 40e-9    # m, electron-phonon
kappa = 300.0             # W/(m K)
kT = K_EV * T

# Number of open modes of a hard-wall circular neck at the Fermi energy
k_F = np.sqrt(2 * m_e * E_F * e) / hbar
modes = 0
for order in range(int(k_F * radius) + 1):
    zeros = jn_zeros(order, 8)
    assert zeros[-1] > k_F * radius
    modes += (1 if order == 0 else 2) * int(np.sum(zeros < k_F * radius))
tau = float(modes)


def constant(u):
    return tau + 0 * u


# Equal halves from weak to strong bias, cold to hot
worst_share = 0.0
for bias in (0.001, 0.05, 0.5):
    for temperature in (4.0, 300.0, 600.0):
        q_L, q_R, current = contact(constant, bias, temperature, temperature)
        joule = G0 * tau * bias**2
        assert abs(current / (G0 * tau * bias) - 1) < 1e-8
        assert abs(q_L / joule - 0.5) < 1e-7
        assert abs(q_R / joule - 0.5) < 1e-7
        worst_share = max(worst_share, abs(q_L / joule - 0.5))

# Explicit sum over plane-wave states of one mode in a long periodic box
box = 2.0e-5
k_max = np.sqrt(2 * m_e * 8.0 * e) / hbar
k = 2 * np.pi / box * np.arange(1, int(k_max * box / (2 * np.pi)))
E_k = (hbar * k)**2 / (2 * m_e) / e
mu_L, mu_R = E_F + V/2, E_F - V/2
tau_one = 0.7
rate = 2 / box * hbar * k / m_e * tau_one
rate = rate * (fermi(E_k, mu_L, T) - fermi(E_k, mu_R, T))
box_current = e * np.sum(rate)
box_heat_L = e * np.sum(rate * (mu_L - E_k))
box_heat_R = e * np.sum(rate * (E_k - mu_R))
assert abs(box_current / (G0 * tau_one * V) - 1) < 1e-6
assert abs(box_heat_L / (G0 * tau_one * V**2 / 2) - 1) < 1e-6
assert abs(box_heat_R / (G0 * tau_one * V**2 / 2) - 1) < 1e-6


# Heat from the entropy of the occupations when a few electrons cross
def entropy_heats(transmission):
    levels = np.linspace(-0.6, 0.6, 6001)
    f_L, f_R = fermi(levels, V/2, T), fermi(levels, -V/2, T)
    moved = transmission(levels) * (f_L - f_R)
    eps = 1e-4

    def entropy(f):
        return np.sum(entr(f) + entr(1 - f))

    s_L = entropy(f_L - eps * moved) - entropy(f_L + eps * moved)
    s_R = entropy(f_R + eps * moved) - entropy(f_R - eps * moved)
    return kT * s_L / (2*eps), kT * s_R / (2*eps), np.sum(moved)


s_L, s_R, number = entropy_heats(lambda u: 1 + 0 * u)
assert abs(s_L / (number * V) - 0.5) < 1e-5
assert abs(s_R / (number * V) - 0.5) < 1e-5
s_L, s_R, number = entropy_heats(lambda u: 1 + 0.8 * u)
assert abs((s_L + s_R) / (number * V) - 1) < 1e-5
assert s_R - s_L > 0.01 * number * V

# A transmission that varies but is even about the midpoint
q_L, q_R, current = contact(lambda u: tau / (1 + (u/0.03)**2), V, T, T)
assert abs(q_L / q_R - 1) < 1e-8
assert current < 0.9 * G0 * tau * V

# Band bottom: bound on the remainder, checked for shallow bands


def bottom_bound(depth):
    return 2 * kT * (depth + kT) * np.exp(-(depth - V/2) / kT) / V**2


for depth in (0.10, 0.15, 0.25):
    q_L, q_R, _ = contact(lambda u: tau * (u > -depth), V, T, T)
    difference = (q_R - q_L) / (G0 * tau * V**2)
    assert 0 < difference < bottom_bound(depth)
log10_bottom = np.log10(bottom_bound(E_F))

# Main example
heat_L, heat_R, I = contact(constant, V, T, T)
P = I * V

# Mode number of a wide neck grows in proportion to energy
n = np.arange(1, 1101)
n_squared = n[:, None]**2 + n[None, :]**2
growth = np.sum(n_squared <= 1.1e6) / np.sum(n_squared <= 1.0e6)
assert abs(growth - 1.1) < 1e-3
slope = 1 / E_F


def tilted(u):
    return tau * (1 + slope * u)


def tilt_formula(bias):
    return slope * (bias / 6 + 2 * np.pi**2 * kT**2 / (3 * bias))


for bias in (0.005, V, 0.3):
    q_L, q_R, current = contact(tilted, bias, T, T)
    assert abs((q_R - q_L) / (current * bias) / tilt_formula(bias) - 1) < 1e-6
tilt_L, tilt_R, _ = contact(tilted, V, T, T)
tilt_imbalance = (tilt_R - tilt_L) / P

# Bias below which the Peltier term cools the emitting electrode
V_cool = 2 * np.pi**2 * kT**2 * slope / 3
assert contact(tilted, 0.9 * V_cool, T, T)[0] < 0
assert contact(tilted, 1.1 * V_cool, T, T)[0] > 0


# A degenerate mode pair that opens inside the energy window
def step_imbalance(position, width=0.0):
    def stepped(u):
        if width == 0.0:
            return tau + np.sign(u - position)
        return tau + np.tanh((u - position) / width)
    q_L, q_R, _ = contact(stepped, V, T, T)
    return (q_R - q_L) / (q_R + q_L)


pair_imbalance = step_imbalance(0.0)
for position in (-0.10, -0.05, -0.02, 0.02, 0.05, 0.10):
    assert step_imbalance(position) < pair_imbalance
assert step_imbalance(0.0, 0.03) < pair_imbalance

# Chance of an inelastic collision in the neck for an electron moving along
# the axis; oblique modes have longer paths and a higher chance
inelastic = 1 - np.exp(-neck_length / mean_free_path)


# Unequal temperatures: heat carried from L to R
def thermal_flow(T_L, T_R):
    return G0 * tau * np.pi**2 * K_EV**2 * (T_L**2 - T_R**2) / 6


q_L, q_R, current = contact(constant, V, 330.0, 300.0)
assert abs((q_R - q_L) / 2 / thermal_flow(330.0, 300.0) - 1) < 1e-6
assert abs(current / I - 1) < 1e-8


# Warming of an electrode: half the power spreads into a half-space
def warming(r):
    return P / (4 * np.pi * kappa * r)


for r in (mean_free_path, 5 * mean_free_path):
    gradient = (warming(1.001 * r) - warming(0.999 * r)) / (0.002 * r)
    assert abs(-kappa * 2 * np.pi * r**2 * gradient / (P/2) - 1) < 1e-4
rise = warming(mean_free_path)
warm_imbalance = 2 * thermal_flow(T + rise, T) / P

print(f"bias: {V*1e3:.1f} mV")
print(f"temperature: {T:.0f} K")
print(f"thermal energy kT: {kT*1e3:.2f} meV")
print(f"Fermi energy (rough): {E_F:.1f} eV")
print(f"neck radius: {radius*1e9:.1f} nm")
print(f"Fermi wavenumber: {k_F*1e-9:.2f} 1/nm")
print(f"open modes = total transmission: {modes:d}")
print(f"conductance quantum 2e^2/h: {G0*1e6:.2f} uS")
print(f"contact conductance: {I/V*1e3:.3f} mS")
print(f"contact resistance: {V/I:.1f} ohm")
print(f"current: {I*1e6:.2f} uA")
print(f"Joule power IV: {P*1e6:.3f} uW")
print(f"heat to L (electrons leave): {heat_L*1e6:.3f} uW")
print(f"heat to R (electrons arrive): {heat_R*1e6:.3f} uW")
print(f"heat per electron, each side: {heat_L/I*1e3:.2f} meV")
print(f"largest |share - 1/2|, 9 cases: {worst_share:.0e}")
print(f"box sum, share of L: {box_heat_L/(box_current*V):.6f}")
print(f"box sum, share of R: {box_heat_R/(box_current*V):.6f}")
print("Neglected effects, as (P_R - P_L)/(IV) unless stated:")
print(f"relative slope of transmission, wide-neck formula: {slope:.3f} 1/eV")
print(f"smooth growth of modes with wide-neck slope: {tilt_imbalance*100:.2f} %")
print(f"  heat to L then: {tilt_L*1e6:.3f} uW")
print(f"  heat to R then: {tilt_R*1e6:.3f} uW")
print(f"with wide-neck slope, L is cooled below a bias of about: {V_cool*1e3:.2f} mV")
print(f"mode pair opening at midpoint: {pair_imbalance*100:.2f} %")
print(f"  share of L then: {(1-pair_imbalance)*50:.1f} %")
print(f"  share of R then: {(1+pair_imbalance)*50:.1f} %")
print(f"neck length (rough): {neck_length*1e9:.1f} nm")
print(f"mean free path (rough): {mean_free_path*1e9:.0f} nm")
print(f"inelastic collision chance, path along neck axis: {inelastic*100:.1f} %")
print(f"thermal conductivity (rough): {kappa:.0f} W/(m K)")
print(f"electrode warming one mean free path from neck: {rise*1e3:.1f} mK")
print(f"only L warmed by this: {warm_imbalance*100:.3f} %")
print(f"band bottom, log10 of bound: {log10_bottom:.0f}")
print("success")
```

Output:

```
bias: 50.0 mV
temperature: 300 K
thermal energy kT: 25.85 meV
Fermi energy (rough): 5.5 eV
neck radius: 1.0 nm
Fermi wavenumber: 12.01 1/nm
open modes = total transmission: 30
conductance quantum 2e^2/h: 77.48 uS
contact conductance: 2.324 mS
contact resistance: 430.2 ohm
current: 116.22 uA
Joule power IV: 5.811 uW
heat to L (electrons leave): 2.906 uW
heat to R (electrons arrive): 2.906 uW
heat per electron, each side: 25.00 meV
largest |share - 1/2|, 9 cases: 2e-12
box sum, share of L: 0.500000
box sum, share of R: 0.500000
Neglected effects, as (P_R - P_L)/(IV) unless stated:
relative slope of transmission, wide-neck formula: 0.182 1/eV
smooth growth of modes with wide-neck slope: 1.75 %
  heat to L then: 2.855 uW
  heat to R then: 2.956 uW
with wide-neck slope, L is cooled below a bias of about: 0.80 mV
mode pair opening at midpoint: 5.04 %
  share of L then: 47.5 %
  share of R then: 52.5 %
neck length (rough): 2.0 nm
mean free path (rough): 40 nm
inelastic collision chance, path along neck axis: 4.9 %
thermal conductivity (rough): 300 W/(m K)
electrode warming one mean free path from neck: 38.5 mK
only L warmed by this: 0.023 %
band bottom, log10 of bound: -90
success
```
